**Divergent series for the mean inverse width of a rough line**

For width w = w0(1+u), with u Gaussian of standard deviation s, the series with terms (2n−1)!! s^(2n) diverges but is asymptotic to the principal value of w0⟨1/w⟩. The program asserts the Gaussian moments, the Dawson-function value and the exact remainder against direct quadrature. It also asserts that the best last index N is the integer nearest 1/(2s²) − 5/6 for five values of s. At s = 1/5 the output gives N = 12, with an error of about −1.8 × 10⁻⁶, one third of the smallest term in size. Further assertions show that a symmetric cut of the distribution restores convergence, and that the ordinary mean grows logarithmically as the lower cut is reduced. The best order for a cut mean ranges from 17 to 4 for the cuts printed. For a model ruthenium line, the output shows that current spreading, sidewall and grain-boundary scattering and finite length all outweigh the smallest term by far.

## Numerical verification

```python
"""Mean inverse width of a rough line with Gaussian width fluctuations.

Result under test: with w = w0*(1+u), u Gaussian (mean 0, deviation s),
the series sum_n (2n-1)!! s^(2n) for w0*<1/w> diverges but is asymptotic to
the principal value (PV) sqrt(2)/s * Dawson(1/(s*sqrt(2))).
The best last index N is the integer nearest 1/(2 s^2) - 5/6: 12 at s = 1/5.
The ordinary mean needs a lower cut w > c*w0, and its best N depends on c.
Also sized: current spreading, surface and grain scattering, finite length.
"""
import numpy as np
import mpmath as mp
from scipy.integrate import quad, dblquad
from scipy.special import expn

mp.mp.dps = 25


def density(u, s):
    return mp.exp(-u**2 / (2 * s**2)) / (s * mp.sqrt(2 * mp.pi))


def integral(f, low, high, pieces=12):
    return mp.quad(f, mp.linspace(low, high, pieces + 1),
                   method='gauss-legendre')


def principal_value(g, s):
    """PV of the Gaussian mean of g(u)/(1+u), by pairing w and -w."""
    def paired(w):
        return (g(w - 1) * density(w - 1, s)
                - g(-w - 1) * density(-w - 1, s)) / w
    return integral(paired, mp.mpf(0), 1 + 20 * s)


def dawson_value(s):
    y = 1 / (s * mp.sqrt(2))
    return mp.sqrt(2) / s * mp.sqrt(mp.pi) / 2 * mp.exp(-y**2) * mp.erfi(y)


def series(s, last=45):
    terms = [mp.mpf(1)]
    for n in range(1, last + 1):
        terms.append(terms[-1] * (2 * n - 1) * s**2)
    sums = [mp.fsum(terms[:n + 1]) for n in range(last + 1)]
    return terms, sums


def best_order(sums, value):
    return min(range(len(sums)), key=lambda n: abs(sums[n] - value))


def cut_integral(c, s):
    """Integral of density/w over w > c, using log(w) as variable."""
    return integral(lambda t: density(mp.exp(t) - 1, s),
                    mp.log(c), mp.log(1 + 20 * s), 24)


def cut_mean(c, s):
    kept = mp.erfc((c - 1) / (s * mp.sqrt(2))) / 2
    return cut_integral(c, s) / kept


s = mp.mpf(1) / 5
z = 1 / (2 * s**2)
terms, sums = series(s)
pv = dawson_value(s)

# Gaussian moments and principal value from their defining integrals
for n in (1, 3, 12):
    moment = integral(lambda u: u**(2 * n) * density(u, s), -20 * s, 20 * s)
    assert abs(moment / terms[n] - 1) < 1e-12
assert abs(principal_value(lambda u: mp.mpf(1), s) - pv) < 1e-14
for N in (2, 12):
    direct = principal_value(lambda u: u**(2 * N + 2), s)
    assert abs(direct - (pv - sums[N])) < 1e-14

# Position of the largest contribution to high moments
u_grid = np.linspace(0.01, 3, 30000)
peaks = {}
for n in (12, 13):
    log_weight = 2 * n * np.log(u_grid) - u_grid**2 / (2 * float(s)**2)
    peaks[n] = u_grid[np.argmax(log_weight)]
    assert abs(peaks[n] - float(s) * np.sqrt(2 * n)) < 2e-4
assert peaks[12] < 1 < peaks[13]

# Asymptotic character at fixed N, for the PV and for a fixed lower cut
small = mp.mpf(1) / 20
small_terms, small_sums = series(small)
for value in (principal_value(lambda u: mp.mpf(1), small),
              cut_mean(mp.mpf('0.1'), small)):
    for N in (1, 2, 3):
        ratio = (value - small_sums[N]) / small_terms[N + 1]
        assert abs(ratio - 1) < 2 * (2 * N + 3) * small**2

# Best order and the remainder near it
best = best_order(sums, pv)
assert best == 12
scale = mp.sqrt(2) * mp.exp(-z)
for N in (11, 12, 13):
    assert abs((pv - sums[N]) / scale - (z - N - mp.mpf(5) / 6)) < 0.01
for text in ('0.15', '0.18', '0.25', '0.3'):
    other = mp.mpf(text)
    found = best_order(series(other)[1],
                       principal_value(lambda u: mp.mpf(1), other))
    assert found == int(mp.nint(1 / (2 * other**2) - mp.mpf(5) / 6))

# The tails cause the divergence: a symmetric cut restores convergence
sf = float(s)
edge = 0.9


def gauss(u):
    return np.exp(-u**2 / (2 * sf**2)) / (sf * np.sqrt(2 * np.pi))


norm = quad(gauss, -edge, edge, points=[0], epsabs=1e-13)[0]
bounded_mean = quad(lambda u: gauss(u) / (1 + u), -edge, edge,
                    points=[0], epsabs=1e-13)[0] / norm
nodes, weights = np.polynomial.legendre.leggauss(300)
nodes, weights = edge * nodes, edge * weights
bounded_sum = sum(np.sum(weights * gauss(nodes) * nodes**(2 * n))
                  for n in range(201)) / norm
assert abs(bounded_sum - bounded_mean) < 1e-10
# Removing only the narrow widths leaves terms that grow without bound
upper_term = integral(lambda u: u**80 * density(u, s), -edge, 30 * s, 24)
assert upper_term > 1

# Logarithmic divergence of the ordinary mean at zero width
c1, c2 = mp.mpf('1e-7'), mp.mpf('1e-6')
growth = cut_integral(c1, s) - cut_integral(c2, s)
p_zero = density(mp.mpf(-1), s)
assert abs(growth / (p_zero * mp.log(c2 / c1)) - 1) < 1e-3

# Worked line: rough values for a narrow ruthenium line
width, height, corr, length = 10.0, 20.0, 20.0, 10000.0   # nm
rho = 7.5                                               # micro-ohm cm
free_path, grain, reflect = 7.0, 10.0, 0.4                # nm, nm, 1
cut_nm = 1.0
physical = cut_mean(mp.mpf(cut_nm / width), s)
smooth_res = rho * 1e-8 / (width * height * 1e-18) * 1e-6   # ohm per um


# Current spreading: Laplace problem in a strip of half width 1
def wavy_strip(k, eta, symmetric):
    x = np.linspace(0, np.pi / k, 60)
    wave = eta * np.cos(k * x)
    top = 1 + wave
    bottom = -1 - wave if symmetric else -1 + wave
    rows, right = [], []
    for y, marker in ((top, (1, 0)), (bottom, (0, 1))):
        columns = []
        for m in range(1, 9):
            q = m * k
            columns.append(np.cos(q * x) * np.sinh(q * y) / np.cosh(q))
            columns.append(np.cos(q * x) * np.cosh(q * y) / np.cosh(q))
        columns += [-marker[0] * np.ones_like(x),
                    -marker[1] * np.ones_like(x)]
        rows.append(np.array(columns).T)
        right.append(-y)
    answer = np.linalg.lstsq(np.vstack(rows), np.concatenate(right),
                             rcond=None)[0]
    return 2 / (answer[-2] - answer[-1])


k_test, eta_test = 0.7, 0.01
for symmetric, shape in ((True, 1 / np.tanh(k_test)),
                         (False, np.tanh(k_test))):
    rise = wavy_strip(k_test, eta_test, symmetric) - 1
    assert abs(rise / (eta_test**2 * k_test * shape / 2) - 1) < 2e-3


def spread_weight(q):
    ka = q * width / (2 * corr)
    return (2 * np.exp(-q**2 / 2) / np.sqrt(2 * np.pi)
            * ka * (1 / np.tanh(ka) + np.tanh(ka)))


spreading = quad(spread_weight, 1e-9, 10)[0]
spread_extra = sf**2 * (spreading - 1)


# Diffuse sidewalls: resistivity over bulk value for local width w
def surface_factor(w):
    kappa = w / free_path
    return 1 / (1 - 3 / (8 * kappa)
                + 1.5 / kappa * (expn(3, kappa) - expn(5, kappa)))


conduct = dblquad(lambda y, mu: 1.5 * (1 - mu**2)
                  * (1 - np.exp(-y * width / (free_path * mu))),
                  0, 1, 0, 1)[0]
assert abs(conduct * surface_factor(width) - 1) < 1e-5


def line_average(f):
    low = cut_nm / width
    top = quad(lambda v: f(v * width) * gauss(v - 1), low, 3,
               points=[0.5, 1, 1.5])[0]
    return top / quad(lambda v: gauss(v - 1), low, 3,
                      points=[0.5, 1, 1.5])[0]


assert abs(line_average(lambda w: width / w) - float(physical)) < 1e-7
surface_mean = line_average(lambda w: surface_factor(w) * width / w)
surface_rough = surface_mean / surface_factor(width)

# Grain boundaries: closed form against its angular integral
alpha = free_path / grain * reflect / (1 - reflect)
grain_factor = 1 / (1 - 1.5 * alpha + 3 * alpha**2
                    - 3 * alpha**3 * np.log(1 + 1 / alpha))
angular = quad(lambda mu: 3 * mu**3 / (mu + alpha), 0, 1)[0]
assert abs(grain_factor * angular - 1) < 1e-9

# Scatter of the line-averaged width for finite length
positions = (np.arange(2000) + 0.5) * length / 2000
lags = positions[:, None] - positions[None, :]
explicit = sf**2 * np.mean(np.exp(-lags**2 / (2 * corr**2)))
variance = sf**2 * np.sqrt(2 * np.pi) * corr / length
assert abs(explicit / variance - 1) < 0.005
scatter = np.sqrt(variance)

print(f"relative deviation s = {sf:.3f}; z = 1/(2s^2) = {float(z):.2f}")
print(f"PV of w0<1/w> = {float(pv):.9f}")
print("N   term a_N     partial sum   PV minus sum")
for N in (0, 1, 2, 3, 4, 6, 8, 10, 11, 12, 13, 14, 16, 20, 25, 30):
    print(f"{N:2d}  {float(terms[N]):.4e}  {float(sums[N]):.9f}"
          f"  {float(pv - sums[N]):+.3e}")
print(f"best N for PV = {best}; z - 5/6 = {float(z) - 5 / 6:.3f}")
print(f"error at best N / smallest term = "
      f"{float((pv - sums[best]) / terms[best]):.4f}")
print(f"sqrt(2) exp(-z) = {float(scale):.4e}")
print(f"peak |u| of moment integrand: n=12 {peaks[12]:.4f}, "
      f"n=13 {peaks[13]:.4f}")
print(f"mean with |u|<=0.9: direct {bounded_mean:.9f}, "
      f"series {bounded_sum:.9f}")
print(f"80th moment, only w<0.1 w0 removed = {float(upper_term):.3e}")
print(f"density of w/w0 at zero = {float(p_zero):.4e}")
print(f"mean grows per decade of cut by {float(growth):.4e}")
print("cut (nm)  w0<1/w> above cut  best N  mean minus best sum")
for cut in ('0.001', '0.1', '0.5', '1', '2'):
    value = cut_mean(mp.mpf(cut) / 10, s)
    N = best_order(sums, value)
    print(f"{cut:>6s}    {float(value):.9f}        {N:2d}"
          f"      {float(value - sums[N]):+.2e}")
below = float(mp.erfc((1 - mp.mpf(cut_nm / width)) / (s * mp.sqrt(2))) / 2)
print(f"width {width:.0f} nm, deviation {sf * width:.0f} nm, "
      f"height {height:.0f} nm")
print(f"correlation length {corr:.0f} nm, line length "
      f"{length / 1000:.0f} um")
print(f"bulk resistivity {rho:.1f} uOhm cm; cut {cut_nm:.0f} nm")
print(f"probability of width below cut = {below:.2e}")
print(f"smooth line resistance = {smooth_res:.2f} Ohm/um")
for N in (1, 2):
    print(f"rough line, series to N={N}: "
          f"{smooth_res * float(sums[N]):.3f} Ohm/um")
print(f"rough line, cut mean: {smooth_res * float(physical):.3f} Ohm/um")
print(f"spreading (Gaussian correlation): s^2 term times {spreading:.4f}")
print(f"spreading adds {100 * spread_extra:.3f} % of smooth resistance")
print(f"free path {free_path:.0f} nm, grain {grain:.0f} nm, "
      f"reflection {reflect:.1f}")
print(f"sidewall factor at mean width = {surface_factor(width):.4f}")
print(f"roughness factor with sidewall scattering = {surface_rough:.4f}")
print(f"grain-boundary factor = {grain_factor:.4f}")
print(f"line-to-line scatter of mean width = {100 * scatter:.2f} %")
print("tests ok")
```

Running it gives:

```
relative deviation s = 0.200; z = 1/(2s^2) = 12.50
PV of w0<1/w> = 1.046228786
N   term a_N     partial sum   PV minus sum
 0  1.0000e+00  1.000000000  +4.623e-02
 1  4.0000e-02  1.040000000  +6.229e-03
 2  4.8000e-03  1.044800000  +1.429e-03
 3  9.6000e-04  1.045760000  +4.688e-04
 4  2.6880e-04  1.046028800  +2.000e-04
 6  4.2578e-05  1.046168146  +6.064e-05
 8  1.3284e-05  1.046203571  +2.522e-05
10  6.8653e-06  1.046219469  +9.317e-06
11  5.7669e-06  1.046225236  +3.550e-06
12  5.3055e-06  1.046230542  -1.756e-06
13  5.3055e-06  1.046235847  -7.061e-06
14  5.7300e-06  1.046241577  -1.279e-05
16  8.2420e-06  1.046256466  -2.768e-05
20  3.5166e-05  1.046340285  -1.115e-04
25  6.5793e-04  1.047669312  -1.441e-03
30  3.3683e-02  1.106072690  -5.984e-02
best N for PV = 12; z - 5/6 = 11.667
error at best N / smallest term = -0.3309
sqrt(2) exp(-z) = 5.2703e-06
peak |u| of moment integrand: n=12 0.9798, n=13 1.0198
mean with |u|<=0.9: direct 1.046184173, series 1.046184173
80th moment, only w<0.1 w0 removed = 4.822e+02
density of w/w0 at zero = 7.4336e-06
mean grows per decade of cut by 1.7117e-05
cut (nm)  w0<1/w> above cut  best N  mean minus best sum
 0.001    1.046269175        17      +1.83e-06
   0.1    1.046233072        12      +2.53e-06
   0.5    1.046210799         9      -1.81e-06
     1    1.046182370         7      -7.92e-06
     2    1.046037093         4      +8.29e-06
width 10 nm, deviation 2 nm, height 20 nm
correlation length 20 nm, line length 10 um
bulk resistivity 7.5 uOhm cm; cut 1 nm
probability of width below cut = 3.40e-06
smooth line resistance = 375.00 Ohm/um
rough line, series to N=1: 390.000 Ohm/um
rough line, series to N=2: 391.800 Ohm/um
rough line, cut mean: 392.318 Ohm/um
spreading (Gaussian correlation): s^2 term times 1.0796
spreading adds 0.318 % of smooth resistance
free path 7 nm, grain 10 nm, reflection 0.4
sidewall factor at mean width = 1.3179
roughness factor with sidewall scattering = 1.0738
grain-boundary factor = 1.6551
line-to-line scatter of mean width = 1.42 %
tests ok
```
